# Static polarisation and RPA dielectric constant of undoped graphene: verification in Python

```python
# Result under test: undoped graphene has the static polarisation
#   Pi(q) = q / (4 hbar v)   (two spins, two valleys),
# and a suspended sheet has the RPA dielectric constant
#   eps = 1 + (2 pi e2 / q) Pi = 1 + pi alpha / 2,  alpha = e2 / (hbar v).
# Pi is minus the density response to the total potential energy,
# e2 = e^2/(4 pi eps0), v = Dirac velocity, q = wavevector.
# Energies are in eV and lengths in nm unless a name says otherwise.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.special import expit

pi = np.pi
velocity = 1.0e6             # m/s, rough value for graphene
lattice_constant = 0.246     # nm, rough value for graphene
wavelength = 30.0            # nm
external = 0.020             # eV, amplitude of the applied modulation
residual_density_cm2 = 1e10  # rough value for a clean suspended sheet

e2 = const.e / (4 * pi * const.epsilon_0) * 1e9
hbar_v = const.hbar * velocity / const.e * 1e9
k_boltzmann = const.k / const.e
cell_area = np.sqrt(3) / 2 * lattice_constant**2
hopping = 2 * hbar_v / (np.sqrt(3) * lattice_constant)


def occupation(energy, temperature):
    if temperature == 0:
        return (energy < 0).astype(float)
    return expit(-energy / temperature)


def cone_polarisation(temperature, mu, n=300):
    """Sum over states for four Dirac cones; units q = hbar v = 1."""
    x, w = np.polynomial.legendre.leggauss(n)
    x, w = (x + 1) / 2, w / 2
    total = 0.0
    for radius, weight in ((x, w), (1 / x, w / x**2)):
        k = radius[:, None] * np.exp(1j * pi * x)[None, :]
        kq = k + 1
        relative_phase = kq / abs(kq) * np.conj(k) / abs(k)
        measure = (weight * radius)[:, None] * (2 * pi * w)[None, :]
        for s in (1, -1):
            for sq in (1, -1):
                overlap = abs(1 + s * sq * relative_phase)**2 / 4
                e_k, e_kq = s * abs(k), sq * abs(kq)
                change = (occupation(e_k - mu, temperature)
                          - occupation(e_kq - mu, temperature))
                total += np.sum(measure * overlap * change / (e_kq - e_k))
    return 4 * total / (4 * pi**2)


def relative_polarisation(temperature, mu):
    """Derived ratio Pi/(q/4 hbar v); kT and mu in units of hbar v q."""
    def integrand(kappa):
        carriers = (expit(-(kappa - mu) / temperature)
                    + expit(-(kappa + mu) / temperature))
        return carriers * (1 - np.sqrt(max(0.0, 1 - 4 * kappa**2)))
    top = abs(mu) + 40 * temperature
    breaks = sorted({p for p in (0.5, abs(mu), 5 * temperature)
                     if 0 < p < top})
    return 1 + 8 / pi * quad(integrand, 0, top, points=breaks, limit=300)[0]


def lattice_polarisation(shift1, shift2, n1, n2):
    """Honeycomb tight-binding sum over the full zone, spin factor only.
    The shifts are q.a1/(2 pi) and q.a2/(2 pi)."""
    x1, x2 = (np.arange(n1) + 0.5) / n1, (np.arange(n2) + 0.5) / n2
    bond_phase = np.exp(2j * pi * (shift1 + shift2) / 3)

    def wave(x):
        return np.exp(-2j * pi * x)
    total = 0.0
    for block in np.array_split(x1, max(1, n1 // 200)):
        f = 1 + wave(block)[:, None] + wave(x2)[None, :]
        fq = 1 + wave(block + shift1)[:, None] + wave(x2 + shift2)[None, :]
        a, b = abs(f), abs(fq)
        cosine = (bond_phase * np.conj(f) * fq).real / (a * b)
        total += np.sum((1 - cosine) / (a + b))
    return 2 * total / (n1 * n2 * hopping * cell_area)


# Honeycomb lattice in a cosine potential with a period of 12 cells
cells, twists, rows = 12, 4, 48
site = np.arange(cells)
bare_h = np.zeros((twists, rows, 2 * cells, 2 * cells), complex)
for m in range(twists):
    for j in range(rows):
        h = np.zeros((2 * cells, 2 * cells), complex)
        for n in site:
            h[n, cells + n] -= hopping * (
                1 + np.exp(-2j * pi * (j + 0.5) / rows))
            wrap = np.exp(-2j * pi * (m + 0.5) / twists) if n == 0 else 1
            h[n, cells + (n - 1) % cells] -= hopping * wrap
        bare_h[m, j] = h + h.conj().T
profile = np.concatenate([
    np.cos(2 * pi * site / cells),
    np.cos(2 * pi * site / cells + 2 * pi / (3 * cells))])
q_cell = 4 * pi / (np.sqrt(3) * lattice_constant * cells)


def density_amplitude(potential):
    """Cosine amplitude of the density, found by diagonalization."""
    _, states = np.linalg.eigh(bare_h + np.diag(potential * profile))
    density = 2 * np.sum(abs(states[..., :cells])**2, axis=-1)
    density = density.mean(axis=(0, 1))
    return 2 * np.dot(density, profile) / (cells * cell_area)


# Polarisation of the cone from explicit spinors
cone = cone_polarisation(0, 0)
assert abs(cone - 0.25) < 1e-4

# Pointwise check of the elliptic-coordinate integrand, q = 1
rng = np.random.default_rng(1)
for mu_c, nu_c in zip(rng.uniform(0.2, 2, 20), rng.uniform(0.2, 6, 20)):
    zeta, step = mu_c + 1j * nu_c, 1e-5

    def centre(z):
        return np.cosh(z) / 2
    d_mu = (centre(zeta + step) - centre(zeta - step)) / (2 * step)
    d_nu = (centre(zeta + 1j * step) - centre(zeta - 1j * step)) / (2 * step)
    jacobian = abs((np.conj(d_mu) * d_nu).imag)
    k, kq = centre(zeta) - 0.5, centre(zeta) + 0.5
    cosine = (np.conj(k) * kq).real / abs(k * kq)
    direct = (1 - cosine) / (abs(k) + abs(kq)) * jacobian
    assert abs(direct - np.sin(nu_c)**2 / (2 * np.cosh(mu_c))) < 1e-7

# Finite temperature and doping: double integral against single integral
for t_test, mu_test in ((0.3, 0.2), (0.1, 0.8)):
    full = 4 * cone_polarisation(t_test, mu_test)
    assert abs(full / relative_polarisation(t_test, mu_test) - 1) < 1e-3

# Perturbation formula against diagonalization on the same coarse mesh,
# which puts both values of Pi about 0.14% below the dense-mesh limit
pi_sum = lattice_polarisation(1 / cells, 0, cells * twists, rows)
tiny = 1e-4
pi_diag = -density_amplitude(tiny) / tiny
assert abs(pi_diag / pi_sum - 1) < 1e-4

# Coulomb interaction inside the sheet from the three-dimensional one
q_test = 0.7
projected = quad(lambda kz: 2 / (q_test**2 + kz**2), -np.inf, np.inf)[0]
assert abs(projected - 2 * pi / q_test) < 1e-6

# Self-consistent Hartree screening by iteration
coulomb_cell = 2 * pi * e2 / q_cell
applied = 1e-3
screened_cell = applied
for _ in range(25):
    target = applied + coulomb_cell * density_amplitude(screened_cell)
    screened_cell += 0.25 * (target - screened_cell)
eps_iterated = applied / screened_cell
eps_cell_formula = 1 + coulomb_cell * pi_sum
assert abs(eps_iterated / eps_cell_formula - 1) < 1e-3

# Exchange: band-energy shift from filled states with 20 < p/k < 200
x, w = np.polynomial.legendre.leggauss(60)
log_p = np.log(20) + (x + 1) / 2 * np.log(10)
p = np.exp(log_p)[:, None]
phi = (np.arange(400) + 0.5) * 2 * pi / 400
distance = np.sqrt(p**2 + 1 - 2 * p * np.cos(phi))
shell = 0.5 * p**2 * (2 * pi / distance) * np.cos(phi) / (4 * pi**2)
exchange = np.sum(w / 2 * np.log(10) * shell.sum(axis=1) * 2 * pi / 400)
assert abs(exchange / (np.log(10) / 4) - 1) < 2e-3

# Worked example
q = 2 * pi / wavelength
alpha = e2 / hbar_v
polarisation = q / (4 * hbar_v)
coulomb = 2 * pi * e2 / q
eps = 1 + pi * alpha / 2
screened = external / eps
induced = polarisation * screened
scale = hbar_v * q
ratio = screened / scale

# Full-zone lattice sums: valley factor and near-constancy of eps,
# for q along the primitive lattice vector a1 - a2.
# The mesh error is about 0.0002 in the first ratio, which converges to 1.0010.
lattice_rows = []
for q_lat in (q, 0.5, 1.0, 2.0):
    shift = q_lat * lattice_constant / (4 * pi)
    value = lattice_polarisation(shift, -shift, 3000, 3000)
    lattice_rows.append((q_lat, value * 4 * hbar_v / q_lat,
                         1 + 2 * pi * e2 / q_lat * value))
assert abs(lattice_rows[0][1] - 1) < 0.02

# Sizes of neglected effects
k_fermi = np.sqrt(pi * residual_density_cm2 * 1e-14)
cold = relative_polarisation(k_boltzmann * 10 / scale, 0)
warm = relative_polarisation(k_boltzmann * 300 / scale, 0)
doped = relative_polarisation(k_boltzmann * 10 / scale, k_fermi / q)
strong = ratio * hbar_v * q_cell
nonlinear = -density_amplitude(strong) / strong / pi_diag - 1
assert abs(nonlinear) < 0.02
cutoff = np.sqrt(2 * pi / cell_area)


def velocity_gain(wavevector):
    return 1 + alpha / (4 * eps) * np.log(cutoff / wavevector)


print("TESTS")
print(f"cone integral, Pi hbar v/q (formula 0.25): {cone:.6f}")
print(f"exchange shift, p/k from 20 to 200, in e2 k: {exchange:.5f}")
print(f"same from the logarithm, in e2 k: {np.log(10) / 4:.5f}")
print(f"12-cell lattice, wavevector: {q_cell:.4f} 1/nm")
print(f"12-cell Pi by diagonalization: {pi_diag:.5f} 1/(eV nm^2)")
print(f"12-cell Pi by sum over states: {pi_sum:.5f} 1/(eV nm^2)")
print(f"12-cell eps by Hartree iteration: {eps_iterated:.4f}")
print(f"12-cell eps from 1 + V Pi: {eps_cell_formula:.4f}")
print("EXAMPLE")
print(f"velocity: {velocity:.2e} m/s")
print(f"lattice constant: {lattice_constant:.3f} nm")
print(f"hopping that gives this velocity: {hopping:.3f} eV")
print(f"e^2/(4 pi eps0): {e2:.4f} eV nm")
print(f"hbar v: {hbar_v:.4f} eV nm")
print(f"alpha: {alpha:.4f}")
print(f"modulation wavelength: {wavelength:.1f} nm")
print(f"wavevector q: {q:.4f} 1/nm")
print(f"polarisation q/(4 hbar v): {polarisation:.5f} 1/(eV nm^2)")
print(f"Coulomb interaction 2 pi e2/q: {coulomb:.3f} eV nm^2")
print(f"product V Pi: {coulomb * polarisation:.4f}")
print(f"RPA dielectric constant: {eps:.4f}")
print(f"alpha/eps: {alpha / eps:.4f}")
print(f"external amplitude: {external * 1e3:.2f} meV")
print(f"screened amplitude: {screened * 1e3:.3f} meV")
print(f"induced density amplitude: {induced * 1e14:.3e} cm^-2")
print("NEGLECTED EFFECTS")
print(f"energy scale hbar v q: {scale * 1e3:.2f} meV")
print(f"kT at 10 K: {k_boltzmann * 1e4:.3f} meV")
print(f"kT at 300 K: {k_boltzmann * 3e5:.2f} meV")
print(f"change of Pi at 10 K: {100 * (cold - 1):.5f} percent")
print(f"change of Pi at 300 K: {100 * (warm - 1):.2f} percent")
print(f"eps at 300 K: {1 + (eps - 1) * warm:.3f}")
print(f"residual density: {residual_density_cm2:.1e} cm^-2")
print(f"its Fermi wavevector: {k_fermi:.5f} 1/nm")
print(f"change of Pi with it, 10 K: {100 * (doped - 1):.3f} percent")
for q_lat, relative, eps_lat in lattice_rows:
    print(f"lattice, q = {q_lat:.4f} 1/nm: Pi/(q/4 hbar v) = "
          f"{relative:.4f}, eps = {eps_lat:.4f}")
print(f"screened amplitude/(hbar v q): {ratio:.4f}")
print(f"nonlinear change of Pi, 12-cell lattice, same ratio: "
      f"{100 * nonlinear:.3f} percent")
print(f"exchange cutoff wavevector: {cutoff:.3f} 1/nm")
for q_run in (q, q / 10):
    gain = velocity_gain(q_run)
    print(f"exchange estimate (logarithm in v only), q = {q_run:.5f} 1/nm: v(q)/v = {gain:.3f}, "
          f"eps = {1 + pi * alpha / (2 * gain):.3f}")
print("all good")
```

Running it gives:

```
TESTS
cone integral, Pi hbar v/q (formula 0.25): 0.250000
exchange shift, p/k from 20 to 200, in e2 k: 0.57576
same from the logarithm, in e2 k: 0.57565
12-cell lattice, wavevector: 2.4577 1/nm
12-cell Pi by diagonalization: 0.91812 1/(eV nm^2)
12-cell Pi by sum over states: 0.91812 1/(eV nm^2)
12-cell eps by Hartree iteration: 4.3798
12-cell eps from 1 + V Pi: 4.3798
EXAMPLE
velocity: 1.00e+06 m/s
lattice constant: 0.246 nm
hopping that gives this velocity: 3.090 eV
e^2/(4 pi eps0): 1.4400 eV nm
hbar v: 0.6582 eV nm
alpha: 2.1877
modulation wavelength: 30.0 nm
wavevector q: 0.2094 1/nm
polarisation q/(4 hbar v): 0.07955 1/(eV nm^2)
Coulomb interaction 2 pi e2/q: 43.199 eV nm^2
product V Pi: 3.4364
RPA dielectric constant: 4.4364
alpha/eps: 0.4931
external amplitude: 20.00 meV
screened amplitude: 4.508 meV
induced density amplitude: 3.586e+10 cm^-2
NEGLECTED EFFECTS
energy scale hbar v q: 137.86 meV
kT at 10 K: 0.862 meV
kT at 300 K: 25.85 meV
change of Pi at 10 K: 0.00045 percent
change of Pi at 300 K: 13.09 percent
eps at 300 K: 4.886
residual density: 1.0e+10 cm^-2
its Fermi wavevector: 0.01772 1/nm
change of Pi with it, 10 K: 0.109 percent
lattice, q = 0.2094 1/nm: Pi/(q/4 hbar v) = 1.0008, eps = 4.4390
lattice, q = 0.5000 1/nm: Pi/(q/4 hbar v) = 1.0015, eps = 4.4414
lattice, q = 1.0000 1/nm: Pi/(q/4 hbar v) = 1.0002, eps = 4.4372
lattice, q = 2.0000 1/nm: Pi/(q/4 hbar v) = 0.9896, eps = 4.4008
screened amplitude/(hbar v q): 0.0327
nonlinear change of Pi, 12-cell lattice, same ratio: 0.014 percent
exchange cutoff wavevector: 10.949 1/nm
exchange estimate (logarithm in v only), q = 0.20944 1/nm: v(q)/v = 1.488, eps = 3.310
exchange estimate (logarithm in v only), q = 0.02094 1/nm: v(q)/v = 1.772, eps = 2.940
all good
```
